# Jacobi and optimally over-relaxed Gauss–Seidel iterations for a 200-interval Poisson grid: test program

```python
# Result under test: on a 1D Dirichlet grid with N intervals, theta = pi/N,
# Jacobi damps its slowest error by mu = cos(theta) per iteration, and
# over-relaxed Gauss-Seidel (SOR) with omega = 2/(1 + sin(theta)) damps its
# slowest eigenvector by lam = omega - 1. That SOR eigenvalue is defective:
# the worst-case error norm after k sweeps tends to C*k*lam**k.
# Errors are measured by the 2-norm relative to the starting error.
# Example: depleted silicon film, psi'' = q*N_A/eps, psi = 0 at both surfaces.
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

N = 200
TARGET = 1e-6
theta = math.pi / N
mu = math.cos(theta)
omega = 2 / (1 + math.sin(theta))
lam = omega - 1
r = math.sqrt(lam)
j = np.arange(N + 1)
sine = np.sin(theta * j)
sine[-1] = 0.0


def jacobi_sweep(u, source=0.0):
    new = np.zeros_like(u)
    new[1:-1] = 0.5 * (u[:-2] + u[2:] - source)
    return new


def sor_sweep(u, relaxation, source=0.0):
    new = u.copy()
    for i in range(1, len(u) - 1):
        new[i] = ((1 - relaxation) * new[i]
                  + 0.5 * relaxation * (new[i - 1] + new[i + 1] - source))
    return new


def sor_matrix(intervals, relaxation):
    columns = np.zeros((intervals + 1, intervals - 1))
    columns[1:-1] = np.eye(intervals - 1)
    return sor_sweep(columns, relaxation)[1:-1]


def spectral_radius(matrix):
    return np.max(np.abs(np.linalg.eigvals(matrix)))


def run(start, sweep, solution, limit=200000):
    """Iterate until the error has fallen by TARGET; return count and states."""
    u = start.copy()
    previous = u
    error = u - solution
    goal = TARGET**2 * (error @ error)
    count = 0
    while error @ error > goal:
        previous = u
        u = sweep(u)
        error = u - solution
        count += 1
        assert count < limit
    return count, u, previous


def count_from_factor(factor):
    return math.log(TARGET) / math.log(factor)


# Spectra of the actual iteration matrices
jacobi_matrix = 0.5 * (np.eye(N - 1, k=1) + np.eye(N - 1, k=-1))
jacobi_eigs = np.linalg.eigvalsh(jacobi_matrix)
assert abs(jacobi_eigs[-1] - mu) < 1e-12
assert abs(jacobi_eigs[0] + mu) < 1e-12
G = sor_matrix(N, omega)
# a double eigenvalue is resolved only to about the root of machine precision
assert abs(spectral_radius(G) - lam) < 1e-5
assert abs(spectral_radius(sor_matrix(N, 1.0)) - mu**2) < 1e-8

# Best relaxation factor found by scanning a small grid
small = 20
scan = np.arange(1.5, 1.95, 0.001)
radii = [spectral_radius(sor_matrix(small, w)) for w in scan]
best_scan = scan[int(np.argmin(radii))]
best_formula = 2 / (1 + math.sin(math.pi / small))
assert abs(best_scan - best_formula) < 0.0015
for shift in (-0.002, 0.002):
    assert spectral_radius(sor_matrix(N, omega + shift)) > lam + 1e-3

# Counts for the slowest modes: formula against direct iteration
zero = np.zeros(N + 1)
jacobi_real = count_from_factor(mu)
gs_real = count_from_factor(mu**2)
sor_real = count_from_factor(lam)
jacobi_count = run(sine, jacobi_sweep, zero)[0]
slow_sor = r**j * sine
sor_count = run(slow_sor, lambda u: sor_sweep(u, omega), zero)[0]
assert jacobi_count == math.ceil(jacobi_real)
assert sor_count == math.ceil(sor_real)
sor_sine_count = run(sine, lambda u: sor_sweep(u, omega), zero)[0]

# Second solution of the merged pair, followed for 50 sweeps
state = j * slow_sor
for _ in range(50):
    state = sor_sweep(state, omega)
expected = (100 + j) * r**(100.0 + j) * sine
assert np.max(np.abs(state - expected)) < 1e-9 * np.max(np.abs(expected))

# Worst case over all starting errors
left = r**(-j[1:-1].astype(float)) * np.cos(theta * j[1:-1])
C = 8 / N * math.tan(theta) * np.linalg.norm(slow_sor) * np.linalg.norm(left)
k_long = 20000
long_norm = np.linalg.norm(np.linalg.matrix_power(G / lam, k_long), 2)
# remaining difference is of relative order N/k_long
assert abs(long_norm / (C * k_long) - 1) < 0.01
k_estimate = sor_real
for _ in range(100):
    k_estimate = math.log(C * k_estimate / TARGET) / (-math.log(lam))
first_k = sor_count - 1
power = np.linalg.matrix_power(G, first_k)
last_above = None
for k in range(first_k, 801):
    if np.linalg.norm(power, 2) > TARGET:
        last_above = k
    power = G @ power
assert last_above is not None and last_above < 800
sor_worst = last_above + 1
# the estimate keeps only the leading term in k
assert abs(k_estimate / sor_worst - 1) < 0.03
assert sor_count < sor_worst and sor_sine_count <= sor_worst

# Depleted silicon film
q = const.e
temperature = 300.0
thermal_voltage = const.k * temperature / q
eps_r = 11.7
eps = eps_r * const.epsilon_0
width = 100e-9
h = width / N
acceptors = 1e23
intrinsic = 1e16
surface_potential = 0.40
source = h**2 * q * acceptors / eps
bands = np.ones((3, N - 1))
bands[1] = -2.0
psi = np.zeros(N + 1)
psi[1:-1] = solve_banded((1, 1), bands, np.full(N - 1, source))
x = h * j
parabola = -q * acceptors / (2 * eps) * x * (width - x)
mesh_error = np.max(np.abs(psi - parabola))
assert mesh_error < 1e-10
depth = -psi.min()

film_jacobi, u_jac, u_prev = run(zero, lambda u: jacobi_sweep(u, source), psi)
film_sor, u_sor, _ = run(zero, lambda u: sor_sweep(u, omega, source), psi)
slow_share = abs(sine @ psi) / np.linalg.norm(sine) / np.linalg.norm(psi)
assert film_jacobi == math.ceil(math.log(TARGET / slow_share) / math.log(mu))
assert film_sor <= sor_worst
error_jac = np.max(np.abs(u_jac - psi))
error_sor = np.max(np.abs(u_sor - psi))
last_update = np.max(np.abs(u_jac - u_prev))
error_per_update = error_jac / last_update
assert abs(error_per_update / (mu / (1 - mu)) - 1) < 1e-4


# Neglected effects: mobile carriers, field, granular acceptors
def debye_length(density):
    return math.sqrt(eps * thermal_voltage / (q * density))


def screened_factor(length):
    return mu / (1 + h**2 / (2 * length**2))


test_length = 10e-9
operator = (2 + h**2 / test_length**2) * np.eye(N - 1) - 2 * jacobi_matrix
diagonal = operator[0, 0]
screened_eigs = np.linalg.eigvalsh(np.eye(N - 1) - operator / diagonal)
assert abs(screened_eigs[-1] - screened_factor(test_length)) < 1e-12

local = surface_potential + psi
holes = acceptors * np.exp(-local / thermal_voltage)
electrons = intrinsic**2 / acceptors * np.exp(local / thermal_voltage)
carriers = np.max(holes + electrons)
assert carriers < 0.01 * acceptors
length_film = debye_length(carriers)
length_neutral = debye_length(acceptors)
count_film = count_from_factor(screened_factor(length_film))
count_neutral = count_from_factor(screened_factor(length_neutral))
field = (psi[0] - psi[1]) / h + q * acceptors * h / (2 * eps)
assert abs(field / (q * acceptors * width / (2 * eps)) - 1) < 1e-8
spacing = acceptors**(-1 / 3)
ripple = q / (4 * math.pi * eps * spacing)

print(f"intervals N: {N}; unknowns: {N - 1}; target: {TARGET:.0e}")
print(f"theta = pi/N: {theta:.8f} rad")
print(f"ln(10^6): {-math.log(TARGET):.6f}")
print(f"Jacobi factor mu: {mu:.9f}")
print(f"-ln(mu): {-math.log(mu):.7e}; theta^2/2: {theta**2 / 2:.7e}")
print(f"Jacobi count, unrounded: {jacobi_real:.2f}")
print(f"Jacobi count, run from its slow mode: {jacobi_count}")
print(f"plain Gauss-Seidel slow-mode count, unrounded: {gs_real:.2f}")
print(f"optimal omega: {omega:.7f}")
print(f"SOR factor lam: {lam:.7f}; r = sqrt(lam): {r:.7f}")
print(f"-ln(lam): {-math.log(lam):.7f}; 2 theta: {2 * theta:.7f}")
print(f"SOR eigenvector count, unrounded: {sor_real:.2f}")
print(f"SOR count, run from its slow eigenvector: {sor_count}")
print(f"ratio Jacobi/SOR, slow modes: {jacobi_count / sor_count:.1f}")
print(f"large-N ratio 4N/pi: {4 * N / math.pi:.1f}")
print(f"SOR count, run from sin(theta j): {sor_sine_count}")
print(f"worst-case constant C: {C:.4f}")
print(f"SOR worst-case count, estimate C k lam^k: {k_estimate:.1f}")
print(f"SOR worst-case count, matrix norms: {sor_worst}")
print(f"ratio Jacobi/SOR, worst case: {jacobi_count / sor_worst:.1f}")
print(f"scan with {small} intervals, best omega: {best_scan:.3f}")
print(f"formula with {small} intervals, omega: {best_formula:.4f}")
print(f"film width: {width * 1e9:.0f} nm; spacing h: {h * 1e9:.2f} nm")
print(f"acceptors: {acceptors * 1e-6:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K; permittivity ratio: {eps_r}")
print(f"intrinsic density (rough): {intrinsic * 1e-6:.0e} cm^-3")
print(f"surface above neutral bulk: {surface_potential:.2f} V")
print(f"source h^2 q N_A/eps: {source * 1e6:.3f} uV")
print(f"centre below surface: {depth:.5f} V")
print(f"mesh error below 1e-10 V: {mesh_error < 1e-10}")
print(f"slow-mode share of starting error: {slow_share:.5f}")
print(f"film, Jacobi count: {film_jacobi}")
print(f"film, SOR count: {film_sor}")
print(f"film, ratio of counts: {film_jacobi / film_sor:.1f}")
print(f"film, final Jacobi peak error: {error_jac * 1e6:.4f} uV")
print(f"film, final SOR peak error: {error_sor * 1e6:.4f} uV")
print(f"film, last Jacobi peak update: {last_update * 1e12:.3f} pV")
print(f"error/update, Jacobi: {error_per_update:.1f}")
print(f"largest carrier density: {carriers * 1e-6:.2e} cm^-3")
print(f"Debye length at that density: {length_film * 1e9:.0f} nm")
print(f"Jacobi count with that screening: {count_film:.0f}")
print(f"Debye length, undepleted: {length_neutral * 1e9:.2f} nm")
print(f"Jacobi count, undepleted: {count_neutral:.0f}")
print(f"surface field: {field * 1e-8:.4f} MV/cm")
print(f"mean acceptor spacing: {spacing * 1e9:.1f} nm")
print(f"potential of one acceptor there: {ripple * 1e3:.2f} mV")
print("tests ok")
```

It prints:

```
intervals N: 200; unknowns: 199; target: 1e-06
theta = pi/N: 0.01570796 rad
ln(10^6): 13.815511
Jacobi factor mu: 0.999876632
-ln(mu): 1.2337513e-04; theta^2/2: 1.2337006e-04
Jacobi count, unrounded: 111979.71
Jacobi count, run from its slow mode: 111980
plain Gauss-Seidel slow-mode count, unrounded: 55989.85
optimal omega: 1.9690712
SOR factor lam: 0.9690712; r = sqrt(lam): 0.9844141
-ln(lam): 0.0314172; 2 theta: 0.0314159
SOR eigenvector count, unrounded: 439.74
SOR count, run from its slow eigenvector: 440
ratio Jacobi/SOR, slow modes: 254.5
large-N ratio 4N/pi: 254.6
SOR count, run from sin(theta j): 545
worst-case constant C: 0.1980
SOR worst-case count, estimate C k lam^k: 591.3
SOR worst-case count, matrix norms: 598
ratio Jacobi/SOR, worst case: 187.3
scan with 20 intervals, best omega: 1.730
formula with 20 intervals, omega: 1.7295
film width: 100 nm; spacing h: 0.50 nm
acceptors: 1.0e+17 cm^-3
temperature: 300 K; permittivity ratio: 11.7
intrinsic density (rough): 1e+10 cm^-3
surface above neutral bulk: 0.40 V
source h^2 q N_A/eps: 38.665 uV
centre below surface: 0.19332 V
mesh error below 1e-10 V: True
slow-mode share of starting error: 0.99928
film, Jacobi count: 111974
film, SOR count: 547
film, ratio of counts: 204.7
film, final Jacobi peak error: 0.1997 uV
film, final SOR peak error: 0.2257 uV
film, last Jacobi peak update: 24.636 pV
error/update, Jacobi: 8104.4
largest carrier density: 3.37e+13 cm^-3
Debye length at that density: 704 nm
Jacobi count with that screening: 111751
Debye length, undepleted: 12.93 nm
Jacobi count, undepleted: 15863
surface field: 0.0773 MV/cm
mean acceptor spacing: 21.5 nm
potential of one acceptor there: 5.71 mV
tests ok
```
